# How Interface States Add to the Subthreshold Swing

## Problem

An n-channel field-effect transistor operates in weak inversion at $T=300$ K. Its gate insulator has an equivalent oxide thickness $t=1$ nm: its capacitance per area is that of a 1 nm layer with relative permittivity 3.9. The interface between insulator and semiconductor carries $D=10^{12}$ electronic states per cm² per eV, spread evenly over the energy gap. The subthreshold swing is the change of gate voltage that changes the drain current tenfold,

$$S=\frac{dV_G}{d\log_{10}I}.$$

Show that the interface states add about 2.8 mV per decade to $S$. Find what this number depends on, and how it changes when the channel lies in a doped body instead of a thin undoped film.

The following conditions are assumed.

- The gate is swept slowly enough for the states to stay in equilibrium with the channel.
- The drain bias is small, so one Fermi level describes the channel.
- The mobility is constant and is not altered by the states.

Practical units (V, eV, cm, F/cm²) are used, since they are the natural ones for device parameters. The symbol $q$ is the positive elementary charge, and $\phi_t=k_BT/q$ is the thermal voltage.

## First estimate by scaling

In weak inversion the electron density follows a Boltzmann factor. A tenfold change of current therefore needs a change of surface potential of about $\phi_t\ln 10\approx 60$ mV. This moves the Fermi level through 0.06 eV of interface states and fills

$$10^{12}\times 0.06=6\times10^{10}\ \text{states per cm}^2 .$$

Their charge is about $10^{-8}$ C/cm². The gate must supply an equal and opposite charge through the insulator, whose capacitance is about $3.5\times10^{-6}$ F/cm². The extra gate voltage is

$$\frac{10^{-8}\ \text{C/cm}^2}{3.5\times10^{-6}\ \text{F/cm}^2}\approx 3\ \text{mV}$$

for each decade of current. The estimate also gives the scaling: the added swing grows in proportion to $D$, $t$ and $T$.

## Exact solution

### Gate voltage and surface potential

Let $\psi$ be the electrostatic potential at the semiconductor surface, positive when electron energies there are lowered. The gate voltage is the sum of a constant $V_0$ (set by work functions and fixed charge), the potential $\psi$, and the drop across the insulator. The drop equals the gate charge per area divided by $C_{ox}=\varepsilon_{ox}/t$. By neutrality, this gate charge is minus the sum of the semiconductor charge $Q_b$ and the interface-state charge $Q_{it}$:

$$V_G=V_0+\psi-\frac{Q_b(\psi)+Q_{it}(\psi)}{C_{ox}} .$$

Define $C_b=-dQ_b/d\psi$ and $C_{it}=-dQ_{it}/d\psi$. Both are positive, because raising $\psi$ makes the charges more negative. Differentiation gives

$$\frac{dV_G}{d\psi}=1+\frac{C_b+C_{it}}{C_{ox}} .$$

### Capacitance of the states

Measure energies $E$ from midgap at the surface, and let $\mu$ be the Fermi level on this scale. The occupation is

$$f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1},$$

with no degeneracy factor. States between $E_L$ and a neutral level $E_N$ are donor-like: positive when empty, neutral when full. States between $E_N$ and $E_H$ are acceptor-like: neutral when empty, negative when full. Hence

$$Q_{it}=qD\left[\int_{E_L}^{E_N}(1-f)\,dE-\int_{E_N}^{E_H}f\,dE\right]
=qD\left[(E_N-E_L)-\int_{E_L}^{E_H}f\,dE\right].$$

Only the last integral depends on $\mu$. Since $f$ depends on $E-\mu$, we have $\partial f/\partial\mu=-\partial f/\partial E$, so

$$\frac{dQ_{it}}{d\mu}=qD\int_{E_L}^{E_H}\frac{\partial f}{\partial E}\,dE=-qD\,[f(E_L)-f(E_H)].$$

Raising $\psi$ lowers midgap at the surface while the Fermi level stays fixed, so $d\mu/d\psi=q$. Therefore

$$C_{it}=q^2D\,[f(E_L)-f(E_H)]\;\longrightarrow\; q^2D$$

when $\mu$ lies many $k_BT$ from both ends of the distribution. The neutral level has dropped out. It affects the gate voltage, but not the slope.

In $q^2D$ the density is per unit energy in joules. Since 1 eV is $q$ times 1 V, a density quoted per eV needs only one factor of $q$:

$$C_{it}=\frac{(1.6022\times10^{-19}\ \text{C})(10^{12}\ \text{cm}^{-2})}{1\ \text{V}}=0.16022\ \mu\text{F/cm}^2 .$$

### The added swing

Because $\log_{10}I=\ln I/\ln 10$, the chain rule gives

$$S=\ln 10\,\frac{dV_G/d\psi}{d\ln I/d\psi}
=\frac{\ln 10}{d\ln I/d\psi}\left(1+\frac{C_b+C_{it}}{C_{ox}}\right).$$

At small drain bias the current is proportional to the mobile sheet charge, which is a function of $\psi$. Comparing devices with and without states at the same $\psi$ thus compares them at the same current. The terms 1 and $C_b/C_{ox}$ are then equal in both and cancel in the difference:

$$\Delta S=\frac{\ln 10}{d\ln I/d\psi}\,\frac{C_{it}}{C_{ox}} .$$

Consider first an undoped film of thickness $t_s$ with no field and no states at its back surface. In weak inversion its mobile charge is too small to bend the potential noticeably, so the potential is flat across the film. With $n_i$ the intrinsic density, the sheet charge has magnitude

$$Q_n=q n_i t_s e^{\psi/\phi_t},\qquad \frac{d\ln I}{d\psi}=\frac{1}{\phi_t}.$$

This gives

$$\boxed{\Delta S=\phi_t\ln 10\;\frac{C_{it}}{C_{ox}}=\frac{k_BT}{q}\ln 10\;\frac{q^2D\,t}{\varepsilon_{ox}}}$$

At 300 K, $\phi_t=25.852$ mV and $\phi_t\ln 10=59.526$ mV. For $t=1$ nm, $C_{ox}=3.4531\ \mu\text{F/cm}^2$. Thus

$$\frac{C_{it}}{C_{ox}}=\frac{0.16022}{3.4531}=0.0464,\qquad
\Delta S=59.526\times0.0464=2.76\ \text{mV per decade},$$

which is the required 2.8 mV per decade after rounding.

### Numerical check on the film

The formula was tested on a 5 nm film with round model parameters: a gap of 1.1 eV and $n_i=10^{10}$ cm⁻³. At neighbouring gate voltages, the surface potential was solved with the interface charge integrated over energy, and the swing was read from the mobile charge. Around $\psi=0.20$ V the swing rises from 59.53 to 62.29 mV per decade, an increase of 2.76. Ten times as many states add 27.6 mV per decade, and doubling the oxide thickness raises the increase to 5.52, as the boxed formula requires.

The neutral level can be traced in the same film. Far from the gap edges, $\int_{E_L}^{E_H} f\,dE\approx\mu-E_L$, so $Q_{it}\approx qD(E_N-\mu)$. The states shift the gate voltage at fixed $\psi$ by

$$\Delta V_G=-\frac{Q_{it}}{C_{ox}}=\frac{C_{it}}{C_{ox}}\,\frac{\mu-E_N}{q}.$$

With $\mu=0.20$ eV and $E_N=0$ this is $0.0464\times200=9.28$ mV. With $E_N=0.3$ eV it is $-4.64$ mV. The numerical shifts agree, and the added swing is 2.76 mV per decade in both cases.

### Which states matter

Suppose that states exist only within an energy $w$ on either side of the Fermi level. With $a=w/k_BT$,

$$f(\mu-w)-f(\mu+w)=\frac{1}{e^{-a}+1}-\frac{1}{e^{a}+1}=\frac{e^a-1}{e^a+1}=\tanh\frac{w}{2k_BT}.$$

This is the fraction of the full effect that survives. The numerical film gives 0.747 for $w=0.05$ eV and 0.994 for $w=0.15$ eV. The added swing therefore probes the states near the Fermi level at the chosen current, not the total number in the gap.

If $D$ varies with energy, the same differentiation with $D(E)$ kept inside the integral gives

$$C_{it}=q^2\int D(E)\left(-\frac{\partial f}{\partial E}\right)dE .$$

The flat-density result, with $D$ taken at the Fermi level, is then a good approximation when $D$ is nearly constant over several $k_BT$. A linear variation over that range does no harm either: $-\partial f/\partial E$ is symmetric about $\mu$, so the excess of states on one side cancels the deficit on the other.

## A doped body

In a uniformly doped p-type body the electrons occupy a layer whose depth depends on the surface field. The current is then not a pure exponential of $\psi$.

Let $N_A$ be the acceptor density, $n_0=n_i^2/N_A$ the electron density deep in the body, and $u=\psi/\phi_t$. With the potential measured from the deep body, the charge density is

$$\rho=q\left[N_A(e^{-u}-1)-n_0(e^u-1)\right].$$

Multiply Poisson's equation $\psi''=-\rho/\varepsilon_s$ by $\psi'$ and integrate from the deep body, where $\psi$ and $\psi'$ vanish. The field magnitude $F=|\psi'|$ satisfies

$$F^2=\frac{2q\phi_t}{\varepsilon_s}\left[N_A(e^{-u}+u-1)+n_0(e^u-u-1)\right].$$

In weak inversion both $e^{-u}$ and the electron term are small compared with $u-1$ and $N_A(u-1)$ respectively, so

$$F\approx\sqrt{\frac{2qN_A\phi_t(u-1)}{\varepsilon_s}} .$$

Gauss's law gives $Q_b=-\varepsilon_sF$. Differentiating with $du/d\psi=1/\phi_t$ yields the depletion capacitance

$$C_b=\varepsilon_s\frac{dF}{d\psi}=\sqrt{\frac{\varepsilon_s qN_A}{2(\psi-\phi_t)}} .$$

The last step needs more than a small electron term in $F^2$: its derivative must be small too, which requires $n_0e^u\ll N_A$. At the surface potential of 0.60 V used below, $n_0e^u/N_A$ is about $10^{-4}$. Near the upper end of weak inversion the ratio approaches 1, and the formula underestimates $C_b$.

For the mobile charge, replace the depth integral by one over potential, using $|dx|=d\psi/F$. The integrand grows exponentially, so the upper end dominates:

$$Q_n\propto\int^{u}\frac{e^v}{\sqrt{v-1}}\,dv
=\frac{e^u}{\sqrt{u-1}}+\frac12\int^{u}\frac{e^v}{(v-1)^{3/2}}\,dv+\dots$$

This is an integration by parts; the dots stand for the lower-end contribution, which is exponentially small in comparison. The ratio of the second term to the first is about $1/[2(u-1)]$. Keeping the first term,

$$\ln Q_n\approx u-\tfrac12\ln(u-1)+\text{const},\qquad
\frac{d\ln I}{d\psi}\approx\frac{1}{\phi_t}\left[1-\frac{1}{2(u-1)}\right].$$

The bracket is below 1 because a stronger surface field squeezes the electrons into a thinner layer, which offsets part of their exponential growth.

Take $N_A=10^{17}$ cm⁻³, relative permittivity 12, and $\psi=0.60$ V. This lies in weak inversion, between the Fermi potential $\phi_t\ln(N_A/n_i)=0.417$ V and twice that value. Here $u=23.209$, the bracket is 0.9775, and

$$\Delta S\approx\frac{2.762}{0.9775}=2.83\ \text{mV per decade}.$$

The numerical solution with the full field $F$ also gives 2.83. The swing without states is predicted to be

$$S\approx\frac{59.526}{0.9775}\left(1+\frac{0.1218}{3.4531}\right)=63.0\ \text{mV per decade},$$

against 63.1 from the numerical solution. The difference is about 0.1 percent of the swing. The neglected second term accounts for this size. It is about 2 percent of the first term, but this ratio varies slowly with $u$: it adds about $1/[2(u-1)]$ to $\ln Q_n$, and so changes the bracket only by about $-1/[2(u-1)^2]=-0.001$.

These values hold for classical electrons. The depth of the electron layer is about $\phi_t/F\approx2$ nm here, so quantum confinement is not negligible in a real silicon channel. It raises the electron levels as the surface field grows, which lowers the bracket further and makes both $S$ and $\Delta S$ somewhat larger.

## Comparison of the estimate and the solution

The estimate gave 3 mV per decade; the solution gives 2.76 for the film and 2.83 for the doped body. For the film, the scaling argument contains the full physics, and its error comes from rounding. The surface potential must move by $\phi_t\ln10$ per decade, and the states take up charge $C_{it}$ per volt of that motion. For the doped body, the estimate misses that a decade needs $59.526/0.9775=60.9$ mV of surface potential, so slightly more states are filled.

The comparison also shows a limit on reading $D$ from a measured swing. The doped body without any states already lies $63.1-59.5=3.6$ mV per decade above the ideal value, more than the states add. An excess over 59.5 mV per decade can be assigned to interface states only after the body contribution has been removed, together with any other source of excess, such as coupling of the channel to the drain or to a substrate beneath a thin film.

The result fails when its conditions do. If the sweep is too fast for the states to exchange electrons, $Q_{it}$ stays constant, $C_{it}$ drops out of $dV_G/d\psi$, and the states shift the curve without changing its swing. If the Fermi level approaches an end of the distribution, $f(E_L)-f(E_H)$ falls below 1 and the flat-density formula overestimates the contribution. The numerical output below lists the values for both devices.

## Values computed for the example and the checks

```
Temperature: 300 K
Equivalent oxide thickness: 1.0 nm
Interface-state density: 1.0e+12 per cm^2 per eV
Thermal voltage: 25.852 mV
Oxide capacitance: 3.4531 uF/cm^2
Interface-state capacitance, formula: 0.16022 uF/cm^2
Interface-state capacitance, integrated: 0.16022 uF/cm^2
Capacitance ratio C_it/C_ox: 0.04640
Ideal swing ln(10)*kT/q: 59.526 mV/decade
Added swing, formula: 2.7619 mV/decade
Model gap: 1.10 eV
Model intrinsic density: 1.0e+10 per cm^3
Film thickness: 5.0 nm
Film surface potential: 0.20 V
Film swing without states: 59.528 mV/decade
Film swing with states: 62.290 mV/decade
Film added swing: 2.7619 mV/decade
Film added swing, ten times the density: 27.619 mV/decade
Film added swing, twice the thickness: 5.5238 mV/decade
Gate shift, neutral level at midgap: 9.28 mV
Gate shift, neutral level 0.3 eV above: -4.64 mV
Added swing with that higher neutral level: 2.7619 mV/decade
Fraction from states within 0.05 eV of Fermi level: 0.7474
Fraction from states within 0.15 eV of Fermi level: 0.9940
Bulk doping: 1.0e+17 per cm^3
Bulk relative permittivity: 12.0
Bulk Fermi potential: 0.4167 V
Bulk surface potential: 0.60 V
Bulk reduced potential u: 23.209
Bulk slope factor 1-1/(2(u-1)): 0.9775
Depletion capacitance: 0.1218 uF/cm^2
Bulk swing without states, solved: 63.119 mV/decade
Bulk swing without states, formula: 63.045 mV/decade
Bulk swing with states, solved: 65.948 mV/decade
Bulk added swing, solved: 2.8288 mV/decade
Bulk added swing, corrected formula: 2.8255 mV/decade
```
